# In-plane hopping sign and the slowest decay in a tunnel barrier

## Problem

A tunnel barrier is modelled as a simple cubic lattice with spacing $a$ and one orbital per site. The site energy is the zero of energy. The Hamiltonian has the matrix element $-t_p$ between neighbours in the same layer and $-t_z$ between neighbours in adjacent layers. Electrons tunnel along $z$, perpendicular to the layers. The barrier is perfect in the plane, so the in-plane wave vector $\mathbf k=(k_x,k_y)$ is conserved. The energy $E$ lies below the whole band of the barrier.

Let $\kappa(\mathbf k)$ be the decay rate of the amplitude, so that the transmission through $N$ layers falls as $e^{-2\kappa Na}$, apart from a prefactor.

(a) For which $\mathbf k$ is the decay slowest when $t_p>0$, and for which when $t_p$ is replaced by $-t_p$ at fixed $E$ and $t_z$?

(b) Does the reversal change the total transmission?

(c) How much diagonal hopping between layers can the answer to (a) bear?

For numbers, take $a=0.30$ nm, $|t_p|=t_z=0.80$ eV, an energy $\Delta=3.0$ eV below the band bottom, and $N=5$ layers, a thickness of 1.5 nm.

## First estimate by scaling

The lowest state of the band gains energy on every bond. For $t_p>0$ a bond gains energy when its two amplitudes have equal signs, so the lowest state is uniform in the plane: $\mathbf k=0$, the zone centre. For $t_p<0$ the amplitudes must alternate between neighbours. That is possible on a square net, and it means $\mathbf k=(\pi/a,\pi/a)$, the zone corner. An electron with the wave vector of the band bottom meets the lowest barrier, so the slowest decay should be found there.

For the rate, treat the electron as a free particle with the mass of the band bottom. Along $z$ the band energy above its minimum is $2|t_z|(1-\cos qa)\approx |t_z|a^2q^2$, where $q$ is measured from the minimum. Setting this equal to $\hbar^2q^2/2m^*$ gives

$$m^*=\frac{\hbar^2}{2|t_z|a^2},$$

which is 0.53 electron masses here. Below the minimum $q=i\kappa$, and a barrier of height $U$ gives

$$\kappa_0=\frac{\sqrt{2m^*U}}{\hbar}=\frac1a\sqrt{\frac{U}{|t_z|}} .$$

At the favoured point $U=\Delta=3.0$ eV, and $\kappa_0=\sqrt{3.0/0.80}/(0.30\ \text{nm})=6.45\ \text{nm}^{-1}$.

At the opposite point (corner for $t_p>0$, centre for $t_p<0$) all four in-plane bonds of a site cost energy instead of gaining it. The in-plane energy is $+4|t_p|$ instead of $-4|t_p|$, so $U=\Delta+8|t_p|=9.4$ eV and $\kappa_0=\sqrt{9.4/0.80}/(0.30\ \text{nm})=11.4\ \text{nm}^{-1}$. The estimated transmission ratio of the two points is $\exp[2(1.5)(11.43-6.45)]\approx3\times10^6$.

## Exact solution

### The layer equation

Let $\psi_{lmj}$ be the amplitude on site $(l,m)$ of layer $j$. The Schrödinger equation on that site is

$$E\psi_{lmj}=-t_p(\psi_{l+1,m,j}+\psi_{l-1,m,j}+\psi_{l,m+1,j}+\psi_{l,m-1,j})-t_z(\psi_{l,m,j+1}+\psi_{l,m,j-1}).$$

Translation symmetry in the plane allows $\psi_{lmj}=e^{i(k_xl+k_ym)a}\varphi_j$. The four in-plane neighbours then contribute $2c\,\varphi_j$, with

$$c=\cos k_xa+\cos k_ya,\qquad -2\le c\le2 .$$

Cancelling the common phase and moving the in-plane term to the left gives

$$t_z(\varphi_{j+1}+\varphi_{j-1})=W\varphi_j,\qquad W=-2t_pc-E .$$

Here $W$ is the in-plane energy measured from $E$. The trial solution $\varphi_j=\beta^j$ gives, after division by $\beta^j$,

$$\beta+\frac1\beta=\frac{W}{t_z}.$$

A wave in the band has $\beta=e^{ik_za}$, which returns the band $E=-2t_pc-2t_z\cos k_za$. Its bottom is at $-4|t_p|-2|t_z|$, so the assumption on the energy reads

$$E=-4|t_p|-2|t_z|-\Delta,\qquad \Delta>0 .$$

Since $-2t_pc\ge-4|t_p|$, it follows that $W\ge2|t_z|+\Delta>2|t_z|$ for every $\mathbf k$. The quadratic equation $\beta^2-(W/t_z)\beta+1=0$ then has a positive discriminant and two real roots with product 1. One of them decays. Both have the sign of $t_z$, so write the decaying root as $\beta=\mathrm{sgn}(t_z)\,e^{-\kappa a}$ with $\kappa>0$. Insertion gives $2\,\mathrm{sgn}(t_z)\cosh\kappa a=W/t_z$, or

$$\cosh\kappa a=\frac{-2t_pc-E}{2|t_z|}. \tag{1}$$

The sign of $t_z$ decides whether the decaying amplitude alternates from layer to layer. It does not affect $\kappa$.

### (a) The slowest decay

For positive argument $\cosh$ increases, so the smallest $\kappa$ belongs to the smallest value of $-2t_pc$.

- For $t_p>0$ this requires the largest $c$. The value $c=2$ needs both cosines equal to $1$, which is the zone centre.
- For $t_p<0$ it requires the smallest $c$. The value $c=-2$ needs both cosines equal to $-1$, which is the zone corner.

The reversal therefore moves the slowest decay from centre to corner. More than the minimum moves: adding $\pi/a$ to both components of $\mathbf k$ turns $c$ into $-c$, so the whole map $\kappa(\mathbf k)$ is shifted rigidly by $(\pi/a,\pi/a)$. The edge point $(\pi/a,0)$ has $c=0$ and keeps its rate.

With $E=-4(0.80)-2(0.80)-3.0=-7.8$ eV, equation (1) gives

$$\cosh\kappa a=\frac{7.8-3.2}{1.6}=2.875,\qquad \frac{7.8}{1.6}=4.875,\qquad \frac{7.8+3.2}{1.6}=6.875$$

at the favoured point, the edge point and the opposite point. The rates are

| Point | $\kappa a$ | $\kappa$ (nm$^{-1}$) |
|---|---|---|
| centre for $t_p>0$, corner for $t_p<0$ | 1.717 | 5.72 |
| edge, both signs | 2.267 | 7.56 |
| corner for $t_p>0$, centre for $t_p<0$ | 2.616 | 8.72 |

The slowest rate is $5.72\times10^7\ \text{cm}^{-1}$.

Two conditions of this answer can be read from (1). If $t_p\to0$, $\kappa$ no longer depends on $\mathbf k$ and there is no selection. If $E$ lies above the band, $W$ is negative and the same steps give $\cosh\kappa a=(E+2t_pc)/(2|t_z|)$. The slowest decay then sits at the corner for $t_p>0$ and at the centre for $t_p<0$, because the nearest band edge is now the top.

### How sharp the selection is

Near the favoured point let $\mathbf q$ be the deviation of $\mathbf k$. Both cosines change by half the square of their argument, so $|c|\approx2-q^2a^2/2$, and $\cosh\kappa a$ rises by $|t_p|a^2q^2/(2|t_z|)$. Since $d\cosh\kappa a=a\sinh(\kappa a)\,d\kappa$,

$$\kappa\approx\kappa_{\min}+\frac{|t_p|\,a\,q^2}{2|t_z|\sinh\kappa_{\min}a},\qquad e^{-2\kappa Na}\propto e^{-q^2/w^2},\qquad w^2=\frac{|t_z|\sinh\kappa_{\min}a}{N|t_p|a^2}.$$

Here $\sinh\kappa_{\min}a=\sqrt{2.875^2-1}=2.70$, so $w=\sqrt{2.70/5}/(0.30\ \text{nm})=2.4\ \text{nm}^{-1}$. The corner has components $\pi/a=10.5\ \text{nm}^{-1}$, so the spot of high transmission is small compared with the zone. It narrows as $1/\sqrt N$.

### (b) What the reversal changes in the current

Multiply the orbital on site $(l,m)$ by $(-1)^{l+m}$, in every layer. Each in-plane bond joins sites of opposite sign, so $t_p$ becomes $-t_p$; bonds along $z$ are untouched. For an isolated barrier the reversal is thus a relabelling of orbitals, and the spectrum cannot change. The band runs from $-4.8$ to $4.8$ eV for both signs. If the electrodes have the same kind of lattice and their in-plane hopping is reversed as well, the relabelling covers the whole device and the total transmission is unchanged.

With hopping between nearest neighbours only, a difference in the total transmission needs electrodes that single out some wave vectors. To show this, give each end layer of the slab a broadening $\gamma=1.0$ eV, equal for all $\mathbf k$. With $G$ the Green function of the slab including the terms $-i\gamma/2$ on its end layers, the transmission is $T(\mathbf k)=\gamma^2|G_{1N}|^2$. For $t_p<0$ it is $5.0\times10^{-8}$ at the corner and $6.7\times10^{-12}$ at the centre; for $t_p>0$ the two values are exchanged. The mean over a coarse mesh of $6\times6$ wave vectors is $2.8\times10^{-9}$ for both signs; finer meshes converge to $2.7\times10^{-9}$. Without diagonal hopping, electrodes that feed all $\mathbf k$ equally do not notice the reversal.

Now let the electrodes supply only a disc $|\mathbf k|\le k_F$ around the centre, with $k_F=5.0\ \text{nm}^{-1}$. After the reversal the corner is out of reach, and the slowest available decay is at the smallest $c$ in the disc. Put $u=k_x^2a^2$, $v=k_y^2a^2$ and $f(u)=\cos\sqrt u$, so that $c=f(u)+f(v)$. The derivative $f'(u)=-\sin\sqrt u/(2\sqrt u)$ increases for $0<\sqrt u<\pi$, so $f$ is convex there and $f(u)+f(v)\ge2f\big((u+v)/2\big)$, with equality at $u=v$. The right side falls as $u+v$ grows. For a disc inside the zone the minimum is therefore on the rim, along the diagonal:

$$c=2\cos\frac{k_Fa}{\sqrt2}=2\cos(1.061)=0.977,\qquad \cosh\kappa a=\frac{7.8+1.6(0.977)}{1.6}=5.85,$$

which gives $\kappa=8.17\ \text{nm}^{-1}$, much closer to the value at the centre than to that at the corner.

Averaged over the disc, the transmission is $1.36\times10^{-8}$ for $t_p>0$ and $1.63\times10^{-11}$ for $t_p<0$. The reversal lowers it by a factor of about 830 at fixed energy, thickness and electrodes. This is less than the ratio 7400 between the two points, for two reasons visible in the numbers. For $t_p>0$ the average is 0.27 of the value at the centre, because the disc is wider than the spot; for $t_p<0$ it is 2.4 times the value at the centre, because the rim transmits better. The first figure can be compared with the Gaussian spot: its average over the disc is $(w^2/k_F^2)(1-e^{-k_F^2/w^2})\approx0.24$ of the peak.

In a magnetic junction the two spin directions can supply different regions of $\mathbf k$. In this model, with equal coupling at the faces and equally many states supplied for each spin, the barrier favours a spin whose states all decay more slowly than those of the other. If the numbers differ, a large supply of faster-decaying states can outweigh a small supply of slower ones. A reversal of $t_p$ can then change which spin is favoured.

### (c) Diagonal hopping

Add a matrix element $-t_d$ between a site and the four sites of each adjacent layer that are displaced by one lattice spacing in the plane. Their phases sum to $2c$, so $t_z$ is replaced by $t_z+2t_dc$. Take $t_z>0$ and $0\le t_d<t_z/4$, which keeps this sum positive. With the in-plane hopping reversed, $t_p=-|t_p|$, and with $E$ and $t_d$ held fixed,

$$\cosh\kappa a=\frac{-E+2|t_p|c}{2(t_z+2t_dc)} .$$

The quotient rule gives the numerator $2|t_p|(t_z+2t_dc)-2t_d(-E+2|t_p|c)$. The terms in $c$ cancel, and

$$\frac{d\cosh\kappa a}{dc}=\frac{|t_p|t_z+Et_d}{(t_z+2t_dc)^2}.$$

Its sign is the same for all $c$. Since $E$ is negative, the corner remains the slowest point if

$$t_d<\frac{|t_p|\,t_z}{-E}=\frac{0.80\times0.80}{7.8}\ \text{eV}=0.082\ \text{eV}, \tag{2}$$

which is about a tenth of $t_z$. At equality $\cosh\kappa a=-E/(2t_z)$ for every $\mathbf k$, and the rate is $7.56\ \text{nm}^{-1}$ over the whole zone. Beyond it the centre is slowest again. Solving the lattice equations in real space with $t_d$ at 0.9 and 1.1 times the limit gives the corner and the centre respectively.

For $t_p>0$ the same derivative has the numerator $-t_pt_z+Et_d$. It is negative for every $t_d\ge0$ in the range considered, so the centre stays the slowest point as long as $E$ lies below the band. For $t_d\ge0$ the limit (2) thus concerns the reversed sign only. For negative $t_d$ the roles are exchanged, because the relabelling of part (b) reverses $t_p$ and $t_d$ together: with $t_p>0$ the centre stays slowest only while $|t_d|$ is below the same limit.

The reason is a competition. The corner has the lower barrier, but diagonal hopping weakens its coupling between layers and strengthens that of the centre. The deeper $E$ lies, the more the coupling counts, and the limit (2) shrinks. The band bottom alone therefore does not fix the slowest decay once the hopping along $z$ depends on $\mathbf k$. The relabelling of part (b) also reverses $t_d$, so changing $t_p$ alone is then a real change of the band.

## Comparison of estimate and solution

The estimate puts the slowest decay at the right place. Its rates are too large: 6.45 against $5.72\ \text{nm}^{-1}$ at the favoured point, 13% above the lattice value, and 11.4 against $8.72\ \text{nm}^{-1}$ at the opposite point, 31% above it. To see why, write $W=2|t_z|+U$, where $U$ is the barrier height at the given $\mathbf k$. Equation (1) becomes $\cosh\kappa a-1=U/(2|t_z|)$. With $\cosh x-1=2\sinh^2(x/2)$ and $U/|t_z|=(\kappa_0a)^2$,

$$\sinh\frac{\kappa a}{2}=\frac{\kappa_0a}{2}.$$

Since $\sinh x>x$ for $x>0$, the parabolic rate exceeds the lattice rate at every depth. For small $\kappa_0a$ the relative excess is about $(\kappa_0a)^2/24$, so the estimate becomes good when $U\ll24|t_z|$.

The error matters more in the transmission ratio. The lattice rates give $\exp[2(5)(2.616-1.717)]\approx8.0\times10^3$, against $3\times10^6$ from the estimate. The slab calculation gives 7400; the remaining factor of 0.93 is the ratio of the prefactors.

## The model beside a real oxide

The barrier height of 3 eV, the mass of about half the electron mass and the thickness of 1.5 nm are in the rough regime of a very thin SiO$_2$ tunnel oxide. The cubic lattice with one orbital is not the structure of SiO$_2$, and reversing $t_p$ compares two models, not two oxides. The assumption that an amorphous oxide breaks most directly is the conservation of $\mathbf k$. Random site energies within $\pm0.5$ eV, an assumed strength, raise the transmission of electrons fed at the centre, for $t_p<0$, by a factor of 1.4 on average over 60 samples of a $6\times6$ cell; 29% of the transmitted flux then leaves with a changed wave vector. That share scatters between 25% and 34% from one set of 60 samples to another and settles near 27% in larger cells.

A valence band is also missing. If $\varepsilon$ is the energy from the conduction-band edge and $E_g$ the gap, two coupled bands obey $\varepsilon(\varepsilon+E_g)=P^2k^2$, where $P$ is the coupling constant, with $P^2=\hbar^2E_g/2m^*$ from small $k$. Setting $\varepsilon=-\Delta$ and $k=i\kappa$ gives $\kappa=\kappa_0\sqrt{1-\Delta/E_g}$. For a rough gap of 9 eV the factor is 0.82. On the parabolic exponent $2(1.5)(6.45)=19.4$ this raises the transmission at the favoured point by about $e^{3.55}\approx35$. That exponent is too large for a lattice. A chain with two sites per cell and the same mass and gap obeys $\varepsilon(\varepsilon+E_g)=(4P^2/a^2)\sin^2(ka/2)$, so $\sinh(\kappa a/2)=(\kappa_0a/2)\sqrt{1-\Delta/E_g}$ and $\kappa a=1.45$; against the one-band lattice value 1.717 the gain is about 14. The estimate does not tell how the opposite point changes, so the ordering in a real oxide needs its actual bands.

The other corrections, again for $t_p<0$, keep the ordering. The classical image force, for ideal metal faces and a rough optical dielectric constant of 2.1, lowers the middle of the barrier by 0.32 eV and the outermost layers by 1.1 eV. The transmission rises 5.6 times at the corner and 1.9 times at the centre. These figures place the metal faces $a/2=0.15$ nm from the outer layers and depend strongly on that choice: for faces at 0.10 to 0.30 nm the factor runs from 12 to 2.7 at the corner and from 2.5 to 1.5 at the centre. The corner gains more because (1) gives $|d\kappa/dE|=1/(2|t_z|a\sinh\kappa a)$, which is larger where $\kappa$ is smaller. For electrons at the Fermi level of the negative electrode, a bias of 0.30 V, a field of 2 MV/cm, gives factors of 1.4 and 1.15. Electrons deeper in the bias window gain slightly less, each compared with an electron of the same energy at zero bias. They also meet a higher barrier than those at the Fermi level, so these are not factors for the whole current. A rough breakdown field of 10 MV/cm would be reached at 1.5 V. At 300 K thermal smearing adds 0.6% at the corner, and the Boltzmann factor for passing over the barrier is about $10^{-50}$.

## Calculated quantities

```
lattice spacing a = 0.30 nm; |t_par| = t_z = 0.80 eV
layers = 5; thickness = 1.50 nm
band bottom, t_par>0 and <0 = -4.800, -4.800 eV
band top, t_par>0 and <0 = 4.800, 4.800 eV
depth below band = 3.00 eV; energy E = -7.800 eV
effective mass at band bottom = 0.529 electron masses
t_par>0 centre: cosh(kappa a) = 2.875, kappa a = 1.7175, kappa = 5.725 1/nm
t_par>0 edge: cosh(kappa a) = 4.875, kappa a = 2.2666, kappa = 7.555 1/nm
t_par>0 corner: cosh(kappa a) = 6.875, kappa a = 2.6157, kappa = 8.719 1/nm
t_par<0 centre: cosh(kappa a) = 6.875, kappa a = 2.6157, kappa = 8.719 1/nm
t_par<0 edge: cosh(kappa a) = 4.875, kappa a = 2.2666, kappa = 7.555 1/nm
t_par<0 corner: cosh(kappa a) = 2.875, kappa a = 1.7175, kappa = 5.725 1/nm
parabolic kappa at band-bottom point = 6.455 1/nm
exp(2 N a difference of kappa) = 7961
electrode coupling gamma = 1.00 eV
t_par>0 transmission: centre 4.961e-08, corner 6.722e-12
t_par<0 transmission: centre 6.722e-12, corner 4.961e-08
t_par<0 corner/centre transmission = 7381
mean over 6x6 wave vectors: t_par>0 2.817e-09, t_par<0 2.817e-09
electrode disc radius = 5.00 1/nm; zone corner component pi/a = 10.47 1/nm
t_par<0 slowest kappa in disc (diagonal rim) = 8.175 1/nm
disc-averaged transmission: t_par>0 1.361e-08, t_par<0 1.634e-11, ratio 833
diagonal hopping limit = 0.0821 eV = 0.1026 t_z
at that limit kappa everywhere = 7.555 1/nm
bias = 0.30 V; field = 2.00 MV/cm
rough breakdown field = 10 MV/cm, reached at 1.50 V
bias raises transmission (t_par<0): centre x1.149, corner x1.419
rough optical dielectric constant = 2.1
image energy: mid-barrier -0.317 eV, first layer -1.146 eV
image force raises transmission (t_par<0): centre x1.92, corner x5.60
corner/centre ratio with image force = 21517
temperature = 300 K; kT = 0.02585 eV
thermal smearing raises corner transmission x1.0063
log10 of Boltzmann factor over barrier = -50.4
rough gap = 9.0 eV; two-band factor on parabolic kappa = 0.816
disorder: site energies uniform in +-0.50 eV, 60 samples
disorder raises centre-fed transmission (t_par<0) x1.42
share leaving with changed wave vector = 0.29
```
